Unbounded covariance along the unobservable direction of a non-threaded Kalman filter

Result

A non-threaded run-to-run controller keeps one state vector x of bias contributions shared by all tools and products. At run k = 1, 2, … let

xₖ = xₖ₋₁ + wₖ,  yₖ = Hₖxₖ + eₖ.  (1)

The row vector Hₖ selects the contributions to the reading yₖ and follows a schedule fixed in advance. The steps wₖ have zero mean and a positive definite covariance Q. The reading errors eₖ have zero mean and variance R > 0. The initial state x₀ has mean x̂₀ and covariance P₀ = p₀Q, with p₀ > 0 a pure number. All these random quantities are Gaussian and mutually independent, and the filter uses these same parameters. Var, Cov and the standard deviation σ refer to the distribution given the readings y₁, …, yₖ; its mean for the state is x̂ₖ and its covariance is Pₖ.

Suppose a constant vector v ≠ 0 satisfies Hₖv = 0 for every run. Define

zₖ = vᵀQ⁻¹xₖ,  s = vᵀQ⁻¹v.

Then the readings carry no information on zₖ. Its estimate stays at the initial value, and its variance is

Var zₖ = (p₀ + k)s.  (2)

Component i of the state obeys

(Pₖ)ᵢᵢ ≥ (p₀ + k)vᵢ²/s,  (3)

so its variance grows without bound if vᵢ ≠ 0. A sum Hx that is measured at bounded intervals nevertheless keeps a bounded variance.

Problem

In a model of a high-mix logic fab, two etch chambers, A and B, process two layers, 1 and 2. The state is x = (a_A, a_B, b₁, b₂)ᵀ, where a denotes a chamber's linewidth bias and b a layer's, both in nm. A chamber–layer pair is called a thread, and its bias is the sum of the two contributions, for example t_A1 = a_A + b₁. One lot is etched and measured per run, in the repeating order A1, B2, A2, B1.

The linewidth deviates from target by dₖ = uₖ + yₖ, where uₖ = −Hₖx̂ₖ₋₁ is the controller's correction. Since uₖ is known, measuring dₖ supplies yₖ.

The following model parameters are assumed. Every bias takes a random step at every run, with Q = diag(q_a, q_a, q_b, q_b), q_a = 0.04 nm² and q_b = 0.01 nm². The metrology variance is R = 0.25 nm². The prior has x̂₀ = 0 and p₀ = 25.

(a) Find v and z, and the variance added per run along v.
(b) The first lot reads y₁ = 1.5 nm. Find the updated biases and the estimate of z.
(c) Bound the uncertainty of the thread biases and the scatter of the controlled linewidth.
(d) After 100, 1000 and 10000 runs, find Var z and bound both σ(a_A) and the correlation between a_A and b₁. From which run on does (3) guarantee σ(a_A) ≥ 3 nm?

Solution

Derivation of (2) and (3)

For the linear Gaussian model (1), the conditional mean and covariance follow the Kalman recursion

Pₖ⁻ = Pₖ₋₁ + Q,
Sₖ = HₖPₖ⁻Hₖᵀ + R,
Kₖ = Pₖ⁻Hₖᵀ/Sₖ,
x̂ₖ = x̂ₖ₋₁ + Kₖ(yₖ − Hₖx̂ₖ₋₁),
Pₖ = Pₖ⁻ − KₖHₖPₖ⁻.  (4)

Here Pₖ⁻ is the covariance before reading k, Kₖ is the gain, and Sₖ is the variance of the prediction error yₖ − Hₖx̂ₖ₋₁.

Put g = Q⁻¹v, so that z = gᵀx and s = gᵀv. We show by induction that

Pₖg = (p₀ + k)v.  (5)

At k = 0, P₀g = p₀Qg = p₀v. If (5) holds at k − 1, the prediction step gives

Pₖ⁻g = (p₀ + k − 1)v + Qg = (p₀ + k)v.

Hence HₖPₖ⁻g = (p₀ + k)Hₖv = 0. The last line of (4) then gives Pₖg = Pₖ⁻g, which completes the induction.

Multiplying (5) by gᵀ yields (2). Because Pₖ⁻ is symmetric, gᵀKₖ = HₖPₖ⁻g/Sₖ = 0, so no reading changes gᵀx̂. Without readings, xₖ would have mean x̂₀ and covariance (p₀ + k)Q, giving zₖ the same mean and the same variance (2). The Gaussian distribution of zₖ is thus the same with and without the data.

To express this as a length, define ζ = z/s and split the state as x = vζ + r. Then

Var ζ = (p₀ + k)/s,
Cov(r, ζ) = Pₖg/s − v Var ζ = 0.

The two parts are uncorrelated, and therefore

Pₖ = (p₀ + k)vvᵀ/s + Cov r.  (6)

The diagonal elements of Cov r are non-negative, which proves (3). The growing term in (6) drops out of HPₖHᵀ for any row H with Hv = 0.

(a) The unobservable direction

The rows for A1, B2, A2 and B1 are (1, 0, 1, 0), (0, 1, 0, 1), (1, 0, 0, 1) and (0, 1, 1, 0). They have rank 3, and their null space is spanned by

v = (1, 1, −1, −1)ᵀ.

Adding the same length to both chamber biases and subtracting it from both layer biases leaves every thread bias unchanged. With this dimensionless v,

z = (a_A + a_B)/q_a − (b₁ + b₂)/q_b, in nm⁻¹,
s = 2/q_a + 2/q_b = 250 nm⁻².

With θ = q_a/(q_a + q_b) = 0.800,

ζ = (1 − θ)(a_A + a_B)/2 − θ(b₁ + b₂)/2.

Each run adds 1/s = 0.00400 nm² to the variance of ζ.

(b) The first update

For thread A1, with P₁⁻ = (p₀ + 1)Q,

S₁ = (p₀ + 1)(q_a + q_b) + R = 1.55 nm²,
K₁ = (p₀ + 1)(q_a, 0, q_b, 0)ᵀ/S₁ = (0.671, 0, 0.168, 0)ᵀ.

The estimates of a_A and b₁ become 1.01 nm and 0.252 nm, while the other two stay zero. The reading is shared in the ratio q_a : q_b, so the estimate of z is

25.2 nm⁻¹ − 25.2 nm⁻¹ = 0.

The weighting by Q⁻¹ matters. The estimate of the unweighted combination vᵀx moves from zero to 0.755 nm. The reading also lowers its variance by (p₀ + 1)²(q_a − q_b)²/S₁, from 2(p₀ + 1)(q_a + q_b) = 2.60 nm² to 2.21 nm².

(c) Thread biases and linewidth

Let a thread with row H have been measured at run j = k − m. Taking that reading as the estimate of its present bias leaves the error

Hxₖ − yⱼ = H(wⱼ₊₁ + … + wₖ) − eⱼ,

whose mean square is mHQHᵀ + R. The conditional mean minimises the mean-square error among all estimates built from the readings. By (4), Pₖ does not depend on the values read, so this minimum equals HPₖHᵀ. Thus

HPₖHᵀ ≤ R + mHQHᵀ.  (7)

This proves that a sum measured at bounded intervals has bounded variance.

Here HQHᵀ = q_a + q_b for each thread, and m ≤ 3 once k ≥ 4. Every thread bias therefore has

Var t ≤ V = R + 3(q_a + q_b) = 0.400 nm²,

or σ(t) ≤ 0.632 nm.

The linewidth deviation dₖ = yₖ − Hₖx̂ₖ₋₁ is the prediction error, with zero mean and variance Sₖ. For k ≥ 5 the thread about to run was last measured four runs earlier. The same argument with m = 4 bounds HₖPₖ⁻Hₖᵀ, so

Sₖ ≤ 2R + 4(q_a + q_b) = 0.700 nm².

The root-mean-square deviation of the measured linewidth from target is at most 0.837 nm for all these runs.

(d) Individual biases

The first component of r is a combination of thread biases:

a_A − ζ = (1 + θ)(t_A1 + t_A2)/4 − (1 − θ)(t_B1 + t_B2)/4.

The absolute values of the four coefficients add up to 1. By the triangle inequality for standard deviations, σ(a_A − ζ) ≤ √V. With (6), for k ≥ 4,

(p₀ + k)/s ≤ Var a_A ≤ (p₀ + k)/s + V.  (8)

Let ρ be the correlation coefficient of a_A and b₁ given the readings. Since σ(a_A)² + σ(b₁)² ≥ 2σ(a_A)σ(b₁),

V ≥ Var(a_A + b₁) ≥ 2(1 + ρ)σ(a_A)σ(b₁).

By (3), the product of the two standard deviations is at least (p₀ + k)/s. Hence

ρ ≤ −1 + sV/[2(p₀ + k)].  (9)

Equations (2), (8) and (9) give:

k = 100: Var z = 31250 nm⁻²; 0.707 nm ≤ σ(a_A) ≤ 0.949 nm; ρ ≤ -0.600.
k = 1000: Var z = 2.56 × 10⁵ nm⁻²; 2.02 nm ≤ σ(a_A) ≤ 2.12 nm; ρ ≤ -0.951.
k = 10000: Var z = 2.51 × 10⁶ nm⁻²; 6.33 nm ≤ σ(a_A) ≤ 6.36 nm; ρ ≤ -0.995.

Carrying the recursion (4) through 100 runs gives σ(a_A) = 0.793 nm, ρ = -0.820 and σ(t_A1) = 0.462 nm, each within its bound.

The lower bound (3) on σ(a_A) reaches L = 3 nm at

k = sL² − p₀ = 2225.

In this model the uncertainty of the chamber bias grows asymptotically as √(k/s), and its correlation with the layer bias tends to −1. Their sum, which sets the correction for the lot, remains known to a standard deviation of at most 0.632 nm after every run from the fourth on.